# Empty Pairs for O2 Dissociation on a Half-Covered Oxygen Chain

## Problem

Oxygen atoms sit on a long straight row of equivalent adsorption sites, at most one atom per site. Two atoms on neighbouring sites repel each other with energy $w>0$; atoms further apart do not interact. The row is half covered, and the atoms hop often enough for their arrangement to be in equilibrium at temperature $T$. An O$_2$ molecule can dissociate only where two neighbouring sites are both empty.

What is the probability $P_{00}$ that a given pair of neighbouring sites is empty? How does it compare with the value for randomly mixed atoms? Evaluate both for $w=0.10$ eV and $T=400$ K.

## A tempting solution

At half coverage each site is empty with probability $1/2$. An empty pair contains no atoms, so it has no repulsion energy and its Boltzmann factor is 1. The repulsion therefore seems to leave empty pairs alone, and

$$P_{00}=\tfrac12\cdot\tfrac12=\tfrac14 .$$

Equilibration seems to support this, since hopping stirs the atoms and removes any memory of how they arrived.

## Where it fails

Multiplying the two probabilities requires the occupations of neighbouring sites to be independent. Hopping removes the memory of the initial arrangement, but it leads to the Boltzmann distribution, in which neighbours are correlated whenever $w\neq0$.

The remark about the Boltzmann factor fails because the coverage is fixed. Take a ring of $L$ sites with $N$ atoms, and let $N_{00}$, $N_{11}$ and $N_{\rm m}$ be the numbers of empty, filled and mixed neighbouring pairs. Every site belongs to two pairs. Counting the empty sites, and then the filled sites, through their pairs gives

$$2N_{00}+N_{\rm m}=2(L-N),\qquad 2N_{11}+N_{\rm m}=2N .$$

Subtracting and dividing by 2,

$$N_{00}-N_{11}=L-2N ,$$

which vanishes at half coverage. Each empty pair is thus matched by a filled pair somewhere on the ring, and that filled pair costs $w$.

A ring of four sites with two atoms shows the effect. Two arrangements alternate; they have energy zero and no empty pair. The other four have the atoms side by side; they have energy $w$ and one empty pair each. Every arrangement that offers a place for dissociation carries the factor $e^{-w/kT}$. On a long row many such arrangements compete, and the sum over them has to be carried out.

## Correct solution

**Weights.** Let $n_i=1$ for a filled site and $n_i=0$ for an empty one. It is easiest to let the atom number fluctuate and to fix its mean through a chemical potential $\mu$, which also absorbs the binding energy of a site. On a row of $L$ sites the coverage then fluctuates only by an amount of order $1/\sqrt L$, so for a long row the pair probability is the same as at fixed atom number. On a ring of $L$ sites an arrangement has the weight

$$\exp\Big[\frac{1}{kT}\Big(\mu\sum_i n_i-w\sum_i n_in_{i+1}\Big)\Big]=\prod_i T_{n_i n_{i+1}},$$

$$T_{nn'}=\exp\Big[\frac{\mu(n+n')/2-w\,nn'}{kT}\Big].$$

Each site appears in two factors, so each factor takes half of its $\mu$. The elements are

$$T_{00}=1,\qquad T_{01}=T_{10}=e^{\mu/2kT},\qquad T_{11}=e^{(\mu-w)/kT}.$$

**Half coverage.** For $\mu=w$ we have $T_{11}=T_{00}=1$. Exchanging filled and empty sites then leaves every weight unchanged, so $\langle n_i\rangle=\langle1-n_i\rangle=1/2$. No other $\mu$ does this: with $Z$ the sum of all weights, $\langle N\rangle=kT\,\partial\ln Z/\partial\mu$, and a second derivative gives

$$\frac{\partial\langle N\rangle}{\partial\mu}=\frac{\langle N^2\rangle-\langle N\rangle^2}{kT}>0 ,$$

so the coverage rises strictly with $\mu$.

**Summation.** With $y=e^{w/2kT}$ the matrix becomes

$$T=\begin{pmatrix}1&y\\y&1\end{pmatrix}.$$

Its eigenvectors are $(1,1)/\sqrt2$ and $(1,-1)/\sqrt2$, with eigenvalues $1+y$ and $1-y$. Hence

$$(T^m)_{00}=\tfrac12\big[(1+y)^m+(1-y)^m\big],\qquad Z={\rm Tr}\,T^L=(1+y)^L+(1-y)^L .$$

If one chosen pair is held empty, it contributes $T_{00}=1$. The other $L-1$ factors, summed over the remaining sites, give $(T^{L-1})_{00}$. Therefore

$$P_{00}^{(L)}=\frac{(T^{L-1})_{00}}{Z}=\frac{1}{2(1+y)}\,\frac{1+r^{L-1}}{1+r^{L}},\qquad r=\frac{1-y}{1+y}=-\tanh\frac{w}{4kT}.$$

Since $|r|<1$, the powers of $r$ vanish for a long row, and

$$\boxed{P_{00}=\frac{1}{2\,(1+e^{w/2kT})}=\frac14\Big(1-\tanh\frac{w}{4kT}\Big)}$$

The second form follows from $1/(1+y)=\tfrac12(1+r)$. Relative to random mixing,

$$\frac{P_{00}}{1/4}=\frac{2}{1+e^{w/2kT}} ,$$

which is below 1 for every repulsion.

**Why the exponent contains $w/2$.** A site is empty with probability $1/2$ and its right neighbour is either empty or filled, so $P_{00}+P_{01}=1/2$ and

$$P_{01}=\frac12-\frac1{2(1+y)}=\frac{y}{2(1+y)},\qquad \frac{P_{00}}{P_{01}}=e^{-w/2kT}.$$

By the exchange symmetry $P_{11}=P_{00}$ and $P_{10}=P_{01}$, so

$$\frac{P_{00}P_{11}}{P_{01}P_{10}}=e^{-w/kT}.$$

The full cost $w$ belongs to turning two mixed pairs into one empty and one filled pair. As the two products are equally probable, each carries the square root of the factor.

## Limits

For weak repulsion, $\tanh z\approx z$ gives

$$P_{00}\approx\frac14-\frac{w}{16kT}.$$

Random mixing is the high-temperature limit, and the first correction is linear in $w/kT$. For strong repulsion the 1 beside $y$ can be dropped:

$$P_{00}\approx\tfrac12e^{-w/2kT}.$$

The row then alternates between filled and empty sites, and empty pairs are rare defects of that order.

The derivation nowhere used the sign of $w$. For attraction, $w<0$, the probability exceeds $1/4$ and tends to $1/2$ at low temperature, because the atoms gather in long filled stretches and leave long empty ones.

## Numbers

At 400 K, $kT=0.03447$ eV, so $w/kT=2.90$ and $y=e^{1.45}=4.27$. Then

$$P_{00}=\frac{1}{2(1+4.27)}=0.095,\qquad \frac{P_{00}}{1/4}=0.38 .$$

Of 1000 neighbouring pairs about 95 are empty, where random mixing promises 250. The random value is too large by a factor of 2.6.

Neither limit is good here. The weak-repulsion estimate is 0.069, which is 28% below the full result, and the strong-repulsion estimate is 0.117, which is 23% above it. They must lie on opposite sides, since $\tanh z<z$ for $z>0$ and $1+y>y$.

Two independent calculations agree with the formula. Summing all arrangements of a 20-site ring at $\mu=w$ gives 0.09494, against 0.09496 for the infinite row. A kinetic Monte Carlo run on a 200-site ring with 100 atoms started from a random arrangement. Its hop rates were proportional to $e^{-\Delta E/2kT}$, where $\Delta E$ is the energy change of the hop; forward and backward rates then have the ratio $e^{-\Delta E/kT}$ that equilibrium requires. Two million trial moves, the first tenth discarded, gave 0.0947. This lies within the tolerance of 0.004, which allows for statistical scatter and for the small shift caused by a fixed atom number on a finite ring.

At fixed half coverage and $w=0.10$ eV, $P_{00}$ rises from 0.063 at 300 K to 0.138 at 600 K. Even at 600 K it is little more than half the random value.

## From empty pairs to a dissociation rate

There is one neighbouring pair per site, so the dissociation rate per site is $k_{\rm d}P_{00}$ if every empty pair has the same rate constant $k_{\rm d}$. A molecule dissociating next to adsorbed atoms may feel their repulsion, however. Suppose that each atom flanking the empty pair raises the dissociation barrier by $\alpha w$, and that two such atoms act additively.

The flanking occupations $a$ and $b$ follow from the same matrix. For a long ring every element of $T^{L-3}$ tends to $(1+y)^{L-3}/2$, so

$$P(a,0,0,b)=\frac{T_{a0}T_{00}T_{0b}}{2(1+y)^3}=P_{00}\,\frac{T_{a0}}{1+y}\,\frac{T_{0b}}{1+y}.$$

Given the empty pair, the two flanks are independent. Each is filled with probability

$$c=\frac{y}{1+y}=0.81 .$$

The mean rate constant is therefore multiplied by

$$F=\big[1-c+c\,e^{-\alpha w/kT}\big]^2 .$$

For a small share, $\alpha=0.1$, the exponential is $e^{-0.290}=0.748$ and $F=(0.190+0.810\times0.748)^2=0.63$. For $\alpha=1/2$ the exponential equals $1/y$, the bracket becomes $2/(1+y)=0.38$, and $F=0.144$.

Random mixing with the same barrier rule has each flank filled with probability $1/2$. Its factors are 0.764 and 0.381. The ratio of the true rate to the random-mixing rate thus falls from 0.38 without any flank effect to

$$\frac{0.095\times0.634}{0.25\times0.764}=0.315\quad(\alpha=0.1),\qquad \frac{0.095\times0.144}{0.25\times0.381}=0.144\quad(\alpha=0.5).$$

Correlations lower the number of empty pairs and also surround the remaining ones with atoms. The value 0.38 compares available places; it compares rates only when $\alpha$ is negligible.

## The model beside a real surface

The parameters are rough values chosen in the regime of RuO$_2$(110), where undercoordinated Ru atoms form parallel rows with sites about 0.31 nm apart and rows about 0.64 nm apart. The result depends strongly on $w$: at 400 K, 0.05 eV gives $P_{00}=0.163$ and 0.15 eV gives 0.051. The model also assumes that only nearest neighbours interact. With $w$ and the half coverage held fixed, a second-neighbour repulsion of 0.02 eV raises $P_{00}$ to 0.123, and an attraction of the same size lowers it to 0.068, changes of nearly 30% either way. The direction follows from the energies: in the alternating row every atom has atoms at both second-neighbour sites, whereas in the sequence 1100 repeated it has none, so second-neighbour repulsion favours arrangements with empty pairs. A repulsion of 0.01 eV between adjacent rows matters less and gives 0.092, but the effect grows quickly: 0.02 eV gives 0.084 and 0.03 eV gives 0.065, and near 0.033 eV the rows lock into two-dimensional order, where the single-row picture no longer applies. A row of 96 sites, 30 nm long, with free ends and exactly 48 atoms gives 0.096. Varying $w$ between 0.05 and 0.15 eV together with a second-neighbour energy between $-0.02$ and 0.02 eV gives values from about 0.03 to 0.18. With interactions in this range and an equilibrated row, the model supports "below a quarter", with a value uncertain by a factor of several. Without equilibrium even this fails: if O$_2$ fills empty pairs at random and the atoms stay where they land, $P_{00}=0.33$ at half coverage.

## Is the row equilibrated?

The pairs must rearrange faster than the coverage changes. With a rough hop barrier of 1.0 eV and a prefactor of $10^{13}$ s$^{-1}$, hops that leave the energy unchanged occur at 2.5 s$^{-1}$. The rate equations for all arrangements of six atoms on a 12-site ring, started from random mixing, bring the excess of empty pairs down to a tenth in 1.29 inverse hop rates, or 0.5 s.

On that ring the pair probability falls from 0.227 to 0.071, not to 0.095. Fixing the atom number on so short a ring causes most of the difference: with a fluctuating number, the formula for $P_{00}^{(L)}$ at $L=12$ lies within 1% of the infinite row. The ring therefore serves for a local time scale and not for the equilibrium value.

A long row needs more time. A random start leaves some stretches with too many atoms and others with too few, and these even out only as atoms travel along the row. With the same hop rates, about a third of the excess of empty pairs is still present after 0.5 s, and about a tenth after 8 s. The time of 0.5 s thus describes rearrangement within a short stretch, not the approach of $P_{00}$ to 0.095.

For comparison, O$_2$ at $10^{-9}$ Torr and 300 K strikes each site area $7.1\times10^{-4}$ times per second. If every molecule meeting an empty pair dissociates and leaves two atoms, and $P_{00}$ is held at its half-coverage value, the coverage rises by 0.01 in

$$\frac{0.01}{2\times7.1\times10^{-4}\times0.095}\ {\rm s}\approx 74\ {\rm s}.$$

A smaller sticking probability lengthens this time. Desorption from filled pairs, with a rough barrier of 1.4 eV and the same prefactor, removes 0.01 in about 2300 s. After 20 s at fixed half coverage, a randomly filled row still has about 10 to 11% more empty pairs than in equilibrium, a row filled by pairs of atoms about 15% more, and this excess keeps shrinking slowly. Equilibrium is then a fair approximation, though not an exact one, while the coverage drifts slowly upward. This conclusion rests on the assumed hop barrier of 1.0 eV, which is not an established value for RuO$_2$(110). The 8 s above become 74 s at 1.08 eV and about 150 s at 1.1 eV, and at 1.2 eV a hop at unchanged energy occurs less than once in 74 s, so for a barrier that high the row is not equilibrated even at this pressure. The value 0.095 itself belongs to half coverage: at a coverage of 0.51 the equilibrium value is 0.085.

This pressure belongs to ultrahigh vacuum and lies far below that of technical oxidation. The arrival rate is proportional to pressure, so at $10^{-6}$ Torr the same gain would take about 0.07 s, less than the rearrangement time. The two time scales are then no longer separated: the coverage moves away from one half while the pairs rearrange, and the arrangement may keep a trace of how the atoms arrived. The value 0.095 can then not be taken for granted, and a kinetic simulation that follows adsorption and hopping together would have to show how large the deviation is. The numerical output below lists the values used here for the 12-site ring, the gas and desorption.

## Table of computed values

```
repulsion w = 0.10 eV, temperature = 400 K
thermal energy kT = 0.03447 eV
w/kT = 2.9011, exp(w/2kT) = 4.2655
P00 formula = 0.09496
P01 = 1/2 - P00 = 0.40504
ratio P00 / (1/4) = 0.3798
random-mixing overestimate factor = 2.633
empty pairs per 1000 bonds: 95.0 (random 250)
P00 enumeration, ring of 20 = 0.09494
P00 fixed atom number, extrapolated = 0.09496
P00 kinetic Monte Carlo, 200 sites = 0.0947
weak-repulsion estimate 1/4 - w/16kT = 0.0687
strong-repulsion estimate = 0.1172
P00 for w = 0.05 eV at 400 K = 0.1631
P00 for w = 0.15 eV at 400 K = 0.0510
P00 for w = 0.10 eV at 300 K = 0.0631
P00 for w = 0.10 eV at 500 K = 0.1193
P00 for w = 0.10 eV at 600 K = 0.1377
P00, second neighbours +0.02 eV = 0.1227
P00, second neighbours -0.02 eV = 0.0684
P00, row coupling 0.01 eV, 6 rows = 0.0922
P00, row coupling 0.01 eV, 8 rows = 0.0923
row of 96 sites, length = 29.8 nm
P00, that row, free ends, fixed atoms = 0.0956
flank site filled, probability c = 0.8101
alpha = 0.1: F = 0.6336, P00*F = 0.06017
alpha = 0.1: F ring enumeration = 0.6336
alpha = 0.1: random-mixing F = 0.7640, rate ratio = 0.3150
alpha = 0.5: F = 0.1443, P00*F = 0.01370
alpha = 0.5: F ring enumeration = 0.1443
alpha = 0.5: random-mixing F = 0.3810, rate ratio = 0.1438
site spacing = 0.31 nm, row spacing = 0.64 nm
hop barrier = 1.0 eV, desorption barrier = 1.4 eV
prefactor = 1e+13 1/s, hop rate = 2.52 1/s
12-site ring: P00 random start = 0.2273, final = 0.0706
time to a tenth of the excess = 1.294 / hop rate
pair relaxation time = 0.51 s
O2 pressure = 1e-09 Torr, gas temperature = 300 K
O2 arrivals per site = 7.11e-04 1/s
time to gain 0.01 coverage, unit sticking = 74 s
desorption rate per filled pair = 2.29e-05 1/s
time to lose 0.01 coverage = 2294 s
```
